# Hydrogen passivation of dangling bonds when the released atoms react again

Silicon dangling bonds at a Si/SiO$_2$ interface trap charge. Annealing in hydrogen removes them by attaching a hydrogen atom to each. A molecule brings two atoms, however, and the bond takes one. This problem asks what the second atom does to the kinetics.

Let $N$ be the number of sites per unit area and $f$ the fraction that are active, meaning that they carry a dangling bond, written Pb. The others are passivated, written PbH. Three reactions occur:

- Pb + H$_2$ → PbH + H, at rate $K$ per active site;
- H + Pb → PbH, passivation by an atom, with rate constant $k$;
- H + PbH → Pb + H$_2$, abstraction by an atom, with the same rate constant $k$.

The sites are identical, and the atoms are well mixed over them, so mean concentrations suffice. The molecular concentration is fixed, so $K$ is constant. Until stated otherwise, passivated bonds do not break thermally and atoms react at the sites alone. In the algebra, temperature appears as the thermal energy $\theta$, as in atomic units with Boltzmann's constant equal to one.

## (a) Write the balances and find the steady concentration of atoms.

**Solution.** Let $h$ be the number of free atoms per unit volume, in a layer of thickness $\ell$ next to the interface. An active site is lost when a molecule or an atom passivates it, and one is gained by abstraction:

$$\frac{df}{dt}=-Kf-khf+kh(1-f).\tag{1}$$

Molecules release $KNf$ atoms per area and time. Both atomic reactions consume an atom, so

$$\ell\frac{dh}{dt}=KNf-khN\,[f+(1-f)]=KNf-khN.\tag{2}$$

The bracket equals one because the two rate constants are equal: an atom is consumed equally fast whatever the state of the sites. Setting $dh/dt=0$ gives

$$kh=Kf.\tag{3}$$

The steady state is that of the atoms. Their concentration follows $f$, which continues to change.

A released atom may also return to its parent site before it reacts at another. That site is now passivated, so the atom abstracts and the whole event is undone. If a fraction $g$ of events ends this way, independently of $f$, both the supply of free atoms and the direct passivation are multiplied by $1-g$. Then $K$ stands for the reduced rate and the equations keep their form.

## (b) Find $f(t)$. Is the decay exponential?

**Solution.** Collect the atomic terms of (1) as $kh(1-2f)$ and insert (3):

$$\frac{df}{dt}=-Kf+Kf(1-2f)=-2Kf^2.\tag{4}$$

The terms linear in $f$ cancel. To integrate, use $d(1/f)/dt=-f^{-2}\,df/dt=2K$. With $f(0)=f_0$,

$$\frac1f=\frac1{f_0}+2Kt,\qquad f(t)=\frac{f_0}{1+2Kf_0t}.\tag{5}$$

The decay is hyperbolic. At late times $f\approx1/(2Kt)$, whatever the initial fraction.

Counting sites shows why. Each molecular event removes one active site. Its atom then removes a second with probability $f$, or restores one with probability $1-f$. The mean net removal per event is

$$1+f-(1-f)=2f.$$

When nearly all sites are active, an event removes almost two of them. When few are left, the atom nearly always undoes the work of its molecule. Events occur at rate $Kf$ per site, and the product is $2Kf^2$.

If the released atoms vanished without reacting, (1) would give $df/dt=-Kf$ and $f=f_0e^{-Kt}$. For $f_0=1$ and the same $K$, the hyperbola starts twice as steeply but ends far above this exponential. At $Kt=0.5$ the two fractions are 0.50 and 0.61; at $Kt=4.5$ they are 0.10 and 0.011.

## (c) What share of the atoms passivates, and when is the steady state justified?

**Solution.** Up to time $t$, the number of released atoms per site is, with $dt=-df/(2Kf^2)$,

$$\int_0^t Kf\,dt'=\int_f^{f_0}\frac{df'}{2f'}=\frac12\ln\frac{f_0}{f}.$$

The number that passivate is $\int Kf^2dt'=(f_0-f)/2$. Their share is therefore

$$\frac{f_0-f}{\ln(f_0/f)}.\tag{6}$$

A stochastic simulation of the three reactions on 40,000 sites, all active at first, tests both results. At $Kt=0.5$, 1.5 and 4.5 it gave active fractions of 0.499, 0.249 and 0.102, where (5) gives 0.5, 0.25 and 0.1. The share of passivating atoms at the last time was 0.390, against 0.391 from (6).

For the steady state, define the relaxation rate of the atoms, $\gamma=kN/\ell$. Equation (2) can be rearranged as

$$kh=Kf-\frac{k}{\gamma}\frac{dh}{dt}.$$

Once the initial transient, of duration about $1/\gamma$, is over, the leading correction follows from inserting (3) and (4) on the right: $k\,dh/dt\approx K\,df/dt=-2K^2f^2$. Hence

$$kh\approx Kf\left(1+\frac{2Kf}{\gamma}\right).\tag{7}$$

The condition is $\gamma\gg K$, and the relative correction shrinks as $f$ falls. Integrating (1) and (2) from $f_0=0.8$ without initial atoms, and comparing with (5) at five times from $Kt=0.5$ to 20, gave a largest error in $f$ of $1.1\times10^{-3}$ for $\gamma=100K$ and $1.1\times10^{-4}$ for $\gamma=1000K$. The error falls in proportion to $K/\gamma$.

## (d) How much depends on the equality of the rate constants?

**Solution.** Let passivation by atoms have the constant $k_p$, abstraction $k_a$, and let $r=k_p/k_a$. The steady state becomes

$$h=\frac{Kf}{k_pf+k_a(1-f)}.$$

Insert this in $df/dt=-Kf+h[k_a(1-f)-k_pf]$ and use the common denominator. The abstraction terms cancel and the passivation terms add:

$$\frac{df}{dt}=-\frac{2Kk_pf^2}{k_pf+k_a(1-f)}=-\frac{2Krf^2}{1+(r-1)f}.\tag{8}$$

Separating variables requires $\int[f^{-2}+(r-1)f^{-1}]\,df=-1/f+(r-1)\ln f$. Therefore

$$\frac1f-\frac1{f_0}+(r-1)\ln\frac{f_0}{f}=2Krt.\tag{9}$$

For $r=1$ the logarithm drops out and (5) returns. For other finite, nonzero $r$ the term $1/f$ outgrows the logarithm, and the tail is $f\approx1/(2Krt)$. Equality thus makes the law hyperbolic from the start; the hyperbolic tail needs no equality.

Two limits help. If atoms abstract but never passivate, $r=0$ and, for $f<1$, the steady state of the atoms keeps $f$ constant: every event is undone. If $r$ is very large, then for $f\gg1/r$ equation (8) becomes $df/dt=-2Kf$, an exponential with two sites removed per event. Abstraction is what turns this exponential into a hyperbola.

## (e) Suppose that some atoms escape. What replaces the law?

**Solution.** Let atoms be lost at $\lambda$ times the rate at which the sites capture them. The steady state is now $KNf=khN(1+\lambda)$, so $kh=Kf/(1+\lambda)$ and

$$\frac{df}{dt}=-Kf+\frac{Kf(1-2f)}{1+\lambda}=-Kf\,\frac{\lambda+2f}{1+\lambda}.\tag{10}$$

A linear term has survived. With $u=1/f$,

$$\frac{du}{dt}=\frac{K(\lambda u+2)}{1+\lambda}=\frac{\lambda K}{1+\lambda}\left(u+\frac2\lambda\right).$$

The quantity in parentheses grows exponentially, so

$$\frac1f=\left(\frac1{f_0}+\frac2\lambda\right)e^{\lambda Kt/(1+\lambda)}-\frac2\lambda.\tag{11}$$

For $\lambda\ll1$ and $\lambda Kt\ll1$, expanding the exponential to first order recovers $1/f_0+2Kt$. The two terms in the numerator of (10) are equal at $f=\lambda/2$; well below this fraction the decay is exponential with rate $\lambda K/(1+\lambda)$. For $\lambda\to\infty$, (11) becomes $f=f_0e^{-Kt}$. For identical sites, the hyperbola thus requires that released atoms return to them. With an exponential distribution of first-order rates over the sites, the same curve would arise without any return.

Loss does not speed up the decay at every stage. Comparing (10) with (4), loss makes it faster if $\lambda+2f>2f(1+\lambda)$, that is, if $f<1/2$. Above one half a captured atom passivates more often than it abstracts, so losing it is a disadvantage.

## (f) Estimate $k$ and $\lambda$ if atoms react whenever they arrive.

**Solution.** Treat each site, active or passivated, as an absorbing disc of radius $a$ on a plane that otherwise reflects atoms. The atoms diffuse in the oxide with diffusivity $D$, and their concentration far from the disc is $h$. Let $j$ be the absorbed flux density. A point sink of strength $q$ on the plane draws its flux through hemispheres of area $2\pi R^2$, and lowers the concentration at distance $R$ by $q/(2\pi DR)$. The total reduction must equal $h$ everywhere on the disc. Try

$$j(\rho)=\frac{2Dh}{\pi\sqrt{a^2-\rho^2}},$$

where $\rho$ is the distance from the centre. Around any point of the disc use polar coordinates $(R,\varphi)$. The area element $R\,dR\,d\varphi$ cancels the factor $1/R$, and opposite directions join into a chord. On a chord at distance $p$ from the centre, with $s$ measured from its midpoint, $a^2-\rho^2=(a^2-p^2)-s^2$, and

$$\int\frac{ds}{\sqrt{(a^2-p^2)-s^2}}=\pi$$

for every chord. The chord directions cover an angle $\pi$, so the reduction is

$$\frac1{2\pi D}\cdot\frac{2Dh}{\pi}\cdot\pi\cdot\pi=h,$$

as required. The capture rate is

$$\int_0^a2\pi\rho\,j\,d\rho=4Dh\int_0^a\frac{\rho\,d\rho}{\sqrt{a^2-\rho^2}}=4Dah,\qquad k=4Da.\tag{12}$$

If both kinds of site have the same capture radius, diffusion control makes the two rate constants equal.

Now let the outer surface of an oxide of thickness $L$ absorb every atom that reaches it. The steady profile is linear and the escaping flux is $Dh/L$. Dividing by the captured flux $4DahN$ gives

$$\lambda=\frac1{4aNL}.\tag{13}$$

The diffusivity cancels. The estimate treats the discs as isolated and the layer as uniform in its plane, which requires $a\ll N^{-1/2}\ll L$.

## (g) Include thermal bond breaking and, separately, a spread of barriers.

**Solution.** Let PbH → Pb + H occur at rate $d$ per passivated site, without atom loss. This adds $d(1-f)$ to (1) and also releases atoms, so $kh=Kf+d(1-f)$. Then

$$\frac{df}{dt}=-Kf+d(1-f)+(1-2f)[Kf+d(1-f)]=-2Kf^2+2d(1-f)^2.$$

The decay stops at a floor given by

$$\frac{f}{1-f}=\sqrt{\frac dK}.\tag{14}$$

Next set $d=0$ and let site $i$ have its own molecular rate $K_i=K_0e^{-\varepsilon_i/\theta}$. Here $\varepsilon_i$ is the deviation of its barrier from the mean, Gaussian with standard deviation $\sigma$. The atoms still attack all sites equally. With $S=\langle K_if_i\rangle$, the atom balance gives $kh=S$, and

$$\frac{df_i}{dt}=-K_if_i+S(1-2f_i).$$

Averaging, with $F=\langle f_i\rangle$, gives $dF/dt=-S+S-2SF=-2SF$. At late times $f_i$ is small and $S$ varies slowly, so each site is nearly balanced: $f_i\approx S/K_i$. Then $F\approx S\langle1/K_i\rangle$, and

$$\frac{dF}{dt}\approx-2K_HF^2,\qquad K_H=\frac1{\langle1/K_i\rangle}=K_0e^{-\sigma^2/2\theta^2}.\tag{15}$$

The last step uses the Gaussian average $\langle e^{\varepsilon/\theta}\rangle=e^{\sigma^2/2\theta^2}$. The tail is again hyperbolic, governed by the harmonic mean of the rates. The sites that dominate $\langle1/K_i\rangle$ lie near $\varepsilon=\sigma^2/\theta$, where $K_i=K_0e^{-\sigma^2/\theta^2}$. The tail therefore requires $K_0t\,e^{-\sigma^2/\theta^2}\gg1$.

## (h) Apply the results to an anneal at 530 K in 760 Torr of hydrogen.

The inputs are rough typical values for Si/SiO$_2$: a barrier of 1.5 eV with $\sigma=0.06$ eV, a prefactor of $10^{-7}$ cm$^3$/s, a dissolved concentration 0.03 times that in the gas, $N=5\times10^{12}$ cm$^{-2}$ and $a=3$ Å. The oxide is 1000 nm thick. All sites are active at first.

**Solution.** The gas holds $1.385\times10^{19}$ molecules per cm$^3$, and the oxide 0.03 times this, $4.15\times10^{17}$ cm$^{-3}$. With $\theta=0.04567$ eV, the molecular rate constant is $10^{-7}e^{-1.5/0.04567}=5.45\times10^{-22}$ cm$^3$/s. The product is

$$K=2.26\times10^{-4}\ \text{s}^{-1},\qquad 1/K=1.23\ \text{h}.$$

After 1, 4 and 16 h, $Kt$ is 0.815, 3.26 and 13.0. Equation (5) gives

$$f=\frac1{1+1.63}=0.38,\qquad\frac1{1+6.52}=0.13,\qquad\frac1{1+26.1}=0.037.$$

The exponential with the same $K$ gives 0.44, 0.038 and $2\times10^{-6}$. To reach $f=0.01$ the hyperbola needs $99/(2K)=61$ h, the exponential $\ln(100)/K=5.6$ h.

**Atom loss.** Equation (13) gives $\lambda=0.017$, with the crossover to an exponential tail at $f=0.008$. After 16 h the fraction is 0.034 instead of 0.037. The time to 1 % drops from 61 to 45 h, mostly because $\lambda$ is no longer small beside $2f$ once $f$ has fallen below about 0.03.

**Barrier spread.** This is the larger correction at the three anneal times. Here $\sigma/\theta=1.31$, and the fractions become 0.35, 0.16 and 0.061. The decay is faster at first, since its initial rate contains the arithmetic mean of the $K_i$, and slower later, when the sites with high barriers remain. Equation (15) gives $K_H=0.42K_0$. Numerical integration confirmed this tail: between $K_0t=10^4$ and $2\times10^4$, the slope of $1/F$ agreed with $2K_H$ within 1 %. At 16 h the tail has not been reached, because $K_0t\,e^{-\sigma^2/\theta^2}$ is only about 2.3. Spread and loss together give 0.058 at that time.

**Smaller effects.** A bond-breaking barrier of 2.8 eV and an attempt rate of $10^{13}$ s$^{-1}$ put the floor (14) for identical sites at $f=1\times10^{-5}$; atom loss, which (14) leaves out, lowers it further. For rough diffusivities of $10^{-5}$ cm$^2$/s for atoms and $3\times10^{-8}$ cm$^2$/s for molecules in the oxide, upper estimates for identical sites are $2\times10^{-8}$ for atom pairing relative to atom production, $9\times10^{-6}$ for the relative depletion of molecules, and $4\times10^{-9}$ for the number of stored atoms per site, which equals $K/\gamma$ with $\ell=L$. The barrier spread raises these three values initially by a factor of 2.4. Atoms diffuse across the thick film in about $L^2/D=1$ ms, which is also negligible beside $1/K$. If the atom concentration stayed constant, entry into silicon, with a diffusivity of $3\times10^{-7}$ cm$^2$/s there, equal solubility and no trapping, would be $9\times10^{-7}$ of capture at 1 h. The concentration in fact falls, which makes the net entry at that time smaller still.

**A thin oxide.** For $L=10$ nm and all else fixed, $\lambda=1.7$. Without barrier spread, (11) gives 0.41, 0.064 and $1.3\times10^{-4}$ at the three times. The last value is nearly 300 times below the hyperbola, yet still above the pure exponential, since some atoms are captured before they escape. This value is sensitive to $\lambda$, and (13) treats the discs as isolated. Returns to the parent site belong to $g$ in (a), so $\lambda$ should compare escape with capture by the other sites only. For a square array of discs, treated as point sinks in their effect on each other, this gives $\lambda=0.016$ in the thick film, close to (13), but 2.2 in the thin film. There, at the same $K$, the fraction at 16 h falls to about $7\times10^{-5}$. The shift depends on the arrangement: for sites placed at random, the mean escape probability in the thin film corresponds to $\lambda\approx1.7$, close to (13).

**The real case.** The thick film resembles a field oxide; gate oxides are far thinner. The temperature is below that of usual production anneals, near 700 K, and was chosen to make the decay slow enough to follow. Measured passivation of these centres in hydrogen is commonly described by first-order kinetics with a spread of barriers. Taken literally, and with equal rate constants, that corresponds to large $\lambda$: most released atoms do not return to the sites. By (d), atoms that passivate much more readily than they abstract would also give a first-order decay, as long as $f\gg1/r$, so the kinetics alone do not tell the two cases apart. Nor does a good first-order fit with a spread exclude the return of atoms. At 530 K, a first-order law with a fitted rate and a Gaussian spread of 0.055 eV stays within 0.02 of the hyperbola for identical sites, from $f=1$ down to 0.04. The two differ clearly only at small $f$: at 16 h the fitted law gives 0.019, the hyperbola 0.037. Typical barriers and spreads for these centres come from first-order fits of this kind, so if atoms do return, part of the spread of 0.06 eV used above may already stand for that return, and the values with spread then count it twice. Return of the atoms is in any case an assumption that can fail in devices, where gates, oxide traps and dopants can add sinks that (13) omits. For identical sites, complete escape would move the fraction at 16 h from 0.037 to $2\times10^{-6}$. The absolute times are rough as well: a change of 0.05 eV in the barrier changes $K$ by a factor of three. The numerical output lists the remaining intermediate values.

## Computed results

```
TESTS (time in 1/K)
Sample times K t: 0.5, 1.5, 4.5
Simulated active fraction: 0.499, 0.249, 0.102
Hyperbolic law: 0.5, 0.25, 0.1
Exponential exp(-K t): 0.607, 0.223, 0.0111
Share of atoms that passivate, simulated: 0.3896
Share of atoms that passivate, formula: 0.3909
Steady-state error, atom speed 100 K: 0.001136
Steady-state error, atom speed 1000 K: 0.0001135
EXAMPLE INPUTS (rough typical values)
Temperature: 530 K
Hydrogen pressure: 760 Torr
Passivation barrier: 1.5 eV
Barrier standard deviation: 0.06 eV
Passivation prefactor: 1e-07 cm3/s
Dissolved/gas concentration ratio: 0.03
Site density: 5e+12 cm^-2
Capture radius: 3 angstrom
Thick oxide: 1000 nm
Thin oxide: 10 nm
Bond-breaking barrier: 2.8 eV
Bond-breaking attempt rate: 1e+13 1/s
Atom diffusivity in oxide: 1e-05 cm2/s
Molecule diffusivity in oxide: 3e-08 cm2/s
Atom diffusivity in silicon: 3e-07 cm2/s
EXAMPLE RESULTS
Thermal energy: 0.04567 eV
Gas concentration: 1.385e+19 cm^-3
Dissolved concentration: 4.154e+17 cm^-3
Molecular rate constant: 5.451e-22 cm3/s
K: 0.0002264 1/s
1/K: 1.227 h
Anneal times (h): 1, 4, 16
K t: 0.815, 3.26, 13
Active fraction, hyperbolic: 0.38, 0.133, 0.0369
Active fraction, exponential: 0.443, 0.0384, 2.17e-06
Active density, hyperbolic (cm^-2): 1.9e+12, 6.65e+11, 1.85e+11
Time to 1 % active, hyperbolic: 60.72 h
Time to 1 % active, exponential: 5.649 h
NEGLECTED EFFECTS
Atom loss/capture, thick oxide: 0.01667
Active fraction at crossover, thick oxide: 0.008333
Active fraction with atom loss: 0.381, 0.131, 0.0335
Time to 1 % active with atom loss: 44.74 h
Atom loss/capture, thin oxide: 1.667
Active fraction, thin oxide: 0.406, 0.0638, 0.000131
Barrier spread / thermal energy: 1.314
Active fraction with barrier spread: 0.347, 0.16, 0.0606
Late harmonic-mean rate / K: 0.4219
Active fraction with spread and loss: 0.348, 0.159, 0.0583
Floor from bond breaking: 1.023e-05
Atom pairing/production, upper estimate: 2.371e-08
Entry into silicon/capture at 1 h: 8.584e-07
Relative molecule depletion, upper estimate: 9.085e-06
Stored atoms per site, upper estimate: 3.774e-09
Mean site spacing: 4.472 nm
```
